# Alternating anti-Bragg X-ray maxima in lattice-matched layer-by-layer heteroepitaxy: verification in Python

```python
"""
Anti-Bragg X-ray growth oscillations of a lattice-matched heteroepitaxial film.

Result under test: at phase pi per layer the specular amplitude is
    F = s/2 - f*A,   A = sum_n (-1)**(n+1) * theta_n,
s, f    : complex scattering factors of a full substrate / film layer
theta_n : coverage of film layer n;  sigma = s/f
Completed layers have intensity |s|^2/4 (even) and |f - s/2|^2 (odd).
All completions are maxima iff 0 < Re(sigma) < 2; the heights then differ
iff Re(sigma) != 1.  Time t is the deposited dose in layers.
Example: AlAs on GaAs(001), specular rod, q = 2 pi/a, bilayer spacing a/2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.special import ndtr
from pyscf import gto
from pyscf.scf import hf
from pyscf.gto import ft_ao

# ---------- geometry and free-atom form factors ----------
a_nm = 0.565
d_nm = a_nm / 2
q_nm = 2 * np.pi / a_nm
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
q_au = q_nm * bohr_nm


def form_factor(symbol, basis, check=False):
    """Fourier transform of the spherically averaged Hartree-Fock density."""
    mol = gto.M(atom=symbol + " 0 0 0", basis=basis, spin=1, verbose=0)
    dm = np.asarray(hf.init_guess_by_atom(mol))
    x = np.linspace(np.log(1e-6), np.log(40.0), 4001)
    r = np.exp(x)
    points = np.zeros((r.size, 3))
    points[:, 2] = r
    ao = mol.eval_gto("GTOval_sph", points)
    rho = np.einsum("pi,ij,pj->p", ao, dm, ao, optimize=True)
    shell = 4 * np.pi * r**3 * rho
    electrons = simpson(shell, x=x)
    assert abs(electrons - mol.atom_charge(0)) < 2e-3
    value = simpson(shell * np.sinc(q_au * r / np.pi), x=x)
    if check:
        pair = ft_ao.ft_aopair(mol, np.array([[q_au, 0.0, 0.0]]))[0]
        analytic = np.einsum("ij,ji->", pair, dm)
        assert abs(analytic - value) < 2e-3
    return value


atoms = ("Ga", "Al", "As")
ff = {el: form_factor(el, "def2-tzvp", True) for el in atoms}
ff_small = {el: form_factor(el, "def2-svp") for el in atoms}
basis_change = max(abs(ff[el] - ff_small[el]) for el in atoms)
assert basis_change < 0.3


def layer_factor(cation, anion):
    """Cation at the layer origin, anion a quarter lattice constant above."""
    return cation + anion * np.exp(1j * q_nm * a_nm / 4)


s = layer_factor(ff["Ga"], ff["As"])
f = layer_factor(ff["Al"], ff["As"])
sigma = s / f

# ---------- explicit substrate sum with weak absorption ----------
photon_keV = 8.0
attenuation_nm = 3.0e4            # rough X-ray attenuation length in GaAs
wavelength_nm = const.h * const.c / (photon_keV * 1e3 * const.e) * 1e9
sin_angle = q_nm * wavelength_nm / (4 * np.pi)
kappa = d_nm / (attenuation_nm * sin_angle)
depth = np.arange(400000)
substrate_sum = np.sum(np.exp(-(1j * q_nm * d_nm + kappa) * depth))
assert abs(substrate_sum - 0.5) < 1e-4


def intensity(theta, sub, film):
    n = np.arange(1, theta.shape[1] + 1)
    phases = np.exp(1j * q_nm * d_nm * n)
    return abs(sub * substrate_sum + film * (theta @ phases))**2


def ideal_coverage(t, layers=8):
    return np.clip(t[:, None] - np.arange(layers)[None, :], 0, 1)


def peaks(y):
    return np.where((y[1:-1] > y[:-2]) & (y[1:-1] >= y[2:]))[0] + 1


# ---------- ideal growth: heights, maxima, minima ----------
t = np.linspace(0, 8, 8001)
theta_ideal = ideal_coverage(t)
I = intensity(theta_ideal, s, f)
I_start = I[0]
ratio = abs(1 - 2 * f / s)**2
assert np.allclose(t[peaks(I)], np.arange(1, 8), atol=1e-9)
assert np.allclose(I[1000::2000] / I_start, ratio, atol=1e-3)
assert np.allclose(I[2000::2000] / I_start, 1, atol=1e-3)
x_min = sigma.real / 2
minima = t[peaks(-I)]
expected = [n + (x_min if n % 2 == 0 else 1 - x_min) for n in range(8)]
assert np.allclose(minima, expected, atol=2e-3)
residual = (sigma.imag / abs(sigma))**2
assert np.allclose(I[peaks(-I)] / I_start, residual, atol=1e-3)

# window for maxima, tested on random complex ratios
rng = np.random.default_rng(4)
t_coarse = np.linspace(0, 8, 801)
theta_coarse = ideal_coverage(t_coarse)
tested = 0
for _ in range(300):
    trial = rng.uniform(-1, 3) + 1j * rng.uniform(-1.5, 1.5)
    if min(abs(trial.real), abs(trial.real - 2)) < 0.05:
        continue                  # extremum too close to the edge for the grid
    found = t_coarse[peaks(intensity(theta_coarse, trial, 1.0))]
    if trial.real >= 2:
        wanted = np.array([2, 4, 6])
    elif trial.real <= 0:
        wanted = np.array([1, 3, 5, 7])
    else:
        wanted = np.arange(1, 8)
    assert len(found) == len(wanted) and np.allclose(found, wanted)
    tested += 1
# unequal complex factors with equal peak heights
I_equal = intensity(theta_ideal, 1 + 0.6j, 1.0)
assert abs(I_equal[1000] / I_equal[2000] - 1) < 1e-3

# ---------- regions out of step by a Gaussian rms w, added coherently ----------
w_c = np.sqrt(2 / np.pi**2 * np.log(8 / (np.pi**2 * abs(sigma.real - 1))))


def smeared_coverage(time, w, layers=18):
    def ramp(z):
        return z * ndtr(z / w) + w * np.exp(-z**2 / (2 * w**2)) / np.sqrt(2 * np.pi)
    n = np.arange(1, layers + 1)
    z = time[:, None] - n[None, :]
    return ramp(z + 1) - ramp(z)


t_late = np.linspace(3.5, 10.5, 7001)
peak_count = []
for factor in (0.9, 1.1):
    I_rough = intensity(smeared_coverage(t_late, factor * w_c), s, f)
    peak_count.append(len(peaks(I_rough)))
assert peak_count[0] == 7 and peak_count[1] in (3, 4)

# ---------- rate model with finite interlayer transport ----------
transport = 100.0                 # per deposited layer time
layers = 16


def growth_rate(time, theta):
    c = np.concatenate(([1.0, 1.0], theta, [0.0, 0.0]))
    gap = c[:-1] - c[1:]          # exposed fraction of each level
    i = np.arange(2, layers + 2)  # positions of the film layers in c
    gain = transport * gap[i + 1] * gap[i - 1]
    loss = transport * gap[i] * gap[i - 2]
    return gap[i - 1] + gain - loss


t_rate = np.linspace(0, 6, 6001)
sol = solve_ivp(growth_rate, (0, 6), np.zeros(layers), method="LSODA",
                t_eval=t_rate, rtol=1e-10, atol=1e-12)
assert sol.success
theta_rate = sol.y.T
assert np.max(abs(theta_rate.sum(axis=1) - t_rate)) < 1e-5
A = theta_rate @ (-(-1.0)**np.arange(1, layers + 1))
rate_peaks = {}
for name, film in (("homo", s), ("hetero", f)):
    threshold = (s / film).real / 2
    found = peaks(intensity(theta_rate, s, film))
    predicted = sorted([i for i in peaks(A) if A[i] > threshold]
                       + [i for i in peaks(-A) if A[i] < threshold])
    assert len(found) == len(predicted)
    assert np.max(abs(found - np.array(predicted))) <= 1
    rate_peaks[name] = t_rate[found]
assert np.allclose(rate_peaks["homo"][:3], rate_peaks["hetero"][:3], atol=2e-3)
first_shift = rate_peaks["hetero"][0] - 1
assert 0.02 < first_shift < 0.15

# ---------- reconstruction carried by every exposed terrace ----------
g = -0.25 * ff["As"] * np.exp(1j * q_nm * a_nm / 4)
levels = np.column_stack((np.ones(t.size), theta_ideal, np.zeros(t.size)))
exposed = levels[:, :-1] - levels[:, 1:]
phase_all = np.exp(1j * q_nm * d_nm * np.arange(9))
F_rec = (s * substrate_sum + f * (theta_ideal @ phase_all[1:])
         + g * (exposed @ phase_all))
I_rec = intensity(theta_ideal, s + 2 * g, f + 2 * g)
assert np.max(abs(abs(F_rec)**2 - I_rec)) < 1e-3 * I_start
ratio_rec = abs(F_rec[7000] / F_rec[8000])**2


# ---------- substrate cations floating into the film ----------
def exchanged_amplitude(p, completed):
    n = np.arange(completed + 1)
    gallium = (1 - p) * p**n.astype(float)
    gallium[-1] = p**float(completed)
    assert abs(gallium.sum() - 1) < 1e-12
    cation = gallium * ff["Ga"] + (1 - gallium) * ff["Al"]
    film = layer_factor(cation, ff["As"])
    return s * (substrate_sum - 1) + np.sum(film * np.exp(1j * q_nm * d_nm * n))


exchange_ratio = {}
for p in (0.0, 0.1, 0.2, 1 / 3, 0.5):
    even, odd = exchanged_amplitude(p, 40), exchanged_amplitude(p, 41)
    S = (1 - 3 * p) / (2 * (1 + p))
    assert abs(even - (f / 2 + (s - f) * S)) < 1e-3 * abs(s)
    assert abs(odd - (-f / 2 + (s - f) * S)) < 1e-3 * abs(s)
    exchange_ratio[p] = abs(odd / even)**2
assert abs(exchange_ratio[1 / 3] - 1) < 1e-3

# ---------- sizes of other neglected effects ----------
# rough dispersion corrections at 8 keV
s_disp = layer_factor(ff["Ga"] - 1.3 + 0.8j, ff["As"] - 1.0 + 1.0j)
f_disp = layer_factor(ff["Al"] + 0.2 + 0.25j, ff["As"] - 1.0 + 1.0j)
ratio_disp = abs(1 - 2 * f_disp / s_disp)**2
# trial shift of 0.5 from the Al to the As form factor in the film;
# transfer of half an electron would change each by only about 0.2 at this q
f_bond = layer_factor(ff["Al"] - 0.5, ff["As"] + 0.5)
ratio_bond = abs(1 - 2 * f_bond / s)**2


def detuned_intensity(phi_sub, phi_film):
    film_phase = np.exp(1j * phi_film * np.arange(1, 9))
    return abs(s / (1 - np.exp(-1j * phi_sub)) + f * (theta_ideal @ film_phase))**2


strain, expansion = 0.003, 0.0035
I_strain = detuned_intensity(np.pi, np.pi * (1 + strain))
I_thermal = detuned_intensity(np.pi * (1 + expansion), np.pi * (1 + expansion))
for detuned in (I_strain, I_thermal):
    assert np.allclose(t[peaks(detuned)], np.arange(1, 8), atol=1e-9)
r_e_nm = const.physical_constants["classical electron radius"][0] * 1e9
layer_reflection = 4 * np.pi * r_e_nm * abs(s) / (q_nm * a_nm**2 / 2)
electron_density = 4 * (31 + 33) / a_nm**3
q_critical_sq = 16 * np.pi * r_e_nm * electron_density
refraction_phase = np.pi * (1 - np.sqrt(1 - q_critical_sq / q_nm**2))
B_nm2 = 0.02                      # rough thermal factor at growth temperature
thermal_amplitude = np.exp(-B_nm2 * (q_nm / (4 * np.pi))**2)

# ---------- printed numbers ----------
print(f"lattice constant a = {a_nm:.3f} nm; layer d = {d_nm:.4f} nm")
print(f"q = {q_nm:.3f} 1/nm; phase per layer = {q_nm*d_nm/np.pi:.3f} pi")
print(f"photon energy = {photon_keV:.1f} keV; wavelength = {wavelength_nm:.4f} nm")
print(f"glancing angle = {np.degrees(np.arcsin(sin_angle)):.2f} degrees")
for el in atoms:
    print(f"form factor {el} = {ff[el]:.2f} electrons")
print(f"largest change with smaller basis = {basis_change:.3f} electrons")
print(f"GaAs layer s = {s.real:.2f} + {s.imag:.2f} i electrons")
print(f"AlAs layer f = {f.real:.2f} + {f.imag:.2f} i electrons")
print(f"sigma = s/f: real {sigma.real:.3f}, imaginary {sigma.imag:.3f}")
print(f"even peak |s|^2/4 = {abs(s)**2/4:.1f} electrons^2")
print(f"odd peak |f-s/2|^2 = {abs(f-s/2)**2:.1f} electrons^2")
print(f"odd/even peak ratio: formula {ratio:.3f}, sum {I[1000]/I[2000]:.3f}")
print("ideal maxima at dose (layers):", *[f"{v:.3f}" for v in t[peaks(I)][:4]])
print("ideal minima at dose (layers):", *[f"{v:.3f}" for v in minima[:4]])
print("spacing of minima (layers):", *[f"{v:.3f}" for v in np.diff(minima)[:3]])
print(f"minimum / even peak = {residual:.3f}")
print(f"random complex ratios tested = {tested}")
print(f"equal-height test, sigma=1+0.6i: ratio {I_equal[1000]/I_equal[2000]:.3f}")
print(f"critical out-of-step rms w_c = {w_c:.3f} layers")
print(f"maxima in doses 3.5-10.5: {peak_count[0]} at 0.9 w_c, {peak_count[1]} at 1.1 w_c")
print(f"rate model: transport constant = {transport:.0f} per layer time")
for name in ("homo", "hetero"):
    print(f"rate model {name} maxima (layers):",
          *[f"{v:.3f}" for v in rate_peaks[name][:3]])
print(f"first maximum late by {first_shift:.3f} layers")
for p, value in exchange_ratio.items():
    print(f"exchange p = {p:.3f}: late odd/even ratio = {value:.3f}")
print(f"ratio with rough dispersion = {ratio_disp:.3f}")
print(f"ratio with 0.5 shifted from Al to As form factor = {ratio_bond:.3f}")
print(f"ratio with quarter of top As missing = {ratio_rec:.3f}")
print(f"film spacing +{100*strain:.2f} %: I(7)/I(8) = {I_strain[7000]/I_strain[8000]:.3f}")
print(f"thermal detuning {100*expansion:.2f} %: I(7)/I(8) = "
      f"{I_thermal[7000]/I_thermal[8000]:.3f}")
print(f"rough attenuation length = {attenuation_nm/1000:.0f} um")
print(f"absorption exponent per layer = {kappa:.2e}")
print(f"refraction phase per layer = {refraction_phase:.2e} rad")
print(f"single-layer reflection amplitude = {layer_reflection:.2e}")
print(f"thermal amplitude factor, B = {B_nm2:.2f} nm^2: {thermal_amplitude:.3f}")
print("all assertions hold")
```

Output:

```
lattice constant a = 0.565 nm; layer d = 0.2825 nm
q = 11.121 1/nm; phase per layer = 1.000 pi
photon energy = 8.0 keV; wavelength = 0.1550 nm
glancing angle = 7.88 degrees
form factor Ga = 29.02 electrons
form factor Al = 11.45 electrons
form factor As = 30.87 electrons
largest change with smaller basis = 0.029 electrons
GaAs layer s = 29.02 + 30.87 i electrons
AlAs layer f = 11.45 + 30.87 i electrons
sigma = s/f: real 1.186, imaginary -0.500
even peak |s|^2/4 = 448.7 electrons^2
odd peak |f-s/2|^2 = 247.6 electrons^2
odd/even peak ratio: formula 0.552, sum 0.552
ideal maxima at dose (layers): 1.000 2.000 3.000 4.000
ideal minima at dose (layers): 0.593 1.407 2.593 3.407
spacing of minima (layers): 0.814 1.186 0.814
minimum / even peak = 0.151
random complex ratios tested = 277
equal-height test, sigma=1+0.6i: ratio 1.000
critical out-of-step rms w_c = 0.547 layers
maxima in doses 3.5-10.5: 7 at 0.9 w_c, 4 at 1.1 w_c
rate model: transport constant = 100 per layer time
rate model homo maxima (layers): 1.048 2.048 3.048
rate model hetero maxima (layers): 1.048 2.048 3.048
first maximum late by 0.048 layers
exchange p = 0.000: late odd/even ratio = 0.552
exchange p = 0.100: late odd/even ratio = 0.650
exchange p = 0.200: late odd/even ratio = 0.786
exchange p = 0.333: late odd/even ratio = 1.000
exchange p = 0.500: late odd/even ratio = 1.272
ratio with rough dispersion = 0.546
ratio with 0.5 shifted from Al to As form factor = 0.594
ratio with quarter of top As missing = 0.255
film spacing +0.30 %: I(7)/I(8) = 0.627
thermal detuning 0.35 %: I(7)/I(8) = 0.633
rough attenuation length = 30 um
absorption exponent per layer = 6.87e-05
refraction phase per layer = 2.55e-03 rad
single-layer reflection amplitude = 8.45e-04
thermal amplitude factor, B = 0.02 nm^2: 0.984
all assertions hold
```
